**Finite-part integration of the ħ² density correction in a 3D oscillator**

For independent particles, two per orbital, in V = mω²r²/2, the smooth particle number is N = ν³/3 − ν/4, where ν = μ/ħω > 0 and μ is the chemical potential. The program asserts that the gradient term of the ħ² density has the same finite part with a cutoff in local kinetic energy, with a cutoff in radius, and as a μ-derivative of a convergent integral. At ν = 8 this part is +2 particles, the Laplacian part is −4, and the total correction is −2. Explicit level sums at kT = ħω give −1.9994 at ν = 8 and −5.0000 at ν = 20, against the predicted −ν/4. Further assertions cover the Bloch-density expansion in a quartic well, the potential-energy moment, and the Poisson sum that links the smooth number to the exact count of 168. At zero temperature the corrected density is negative at 0.99 of the turning radius, where the exact density is positive. At kT = 2ħω the correction lowers the largest density error over the sampled radii from 0.0106 to 0.0004 in units of (mω/ħ)^(3/2).

## Verification by program

```python
"""Finite-part reading of the hbar^2 density correction, 3D oscillator.

Result under test: for V = m w^2 r^2/2 with two particles per orbital,
the smooth particle number is N = mu^3/3 - mu/4 (mu in units of hbar*w).
The hbar^2 density contains K^(-3/2), K = mu - V, whose integral is a
Hadamard finite part, equal to a mu-derivative of a convergent integral.
Units inside: hbar = m = w = 1; length a = sqrt(hbar/(m w)).
mu: chemical potential, R: turning radius, t: kT/(hbar w),
beta: inverse temperature, eps: cutoff in K, delta: cutoff in r.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

mu = 8.0
R = np.sqrt(2 * mu)
spin_prefactor = 2 / (2 * np.pi) ** 1.5
radial_prefactor = 4 * np.pi * spin_prefactor / np.sqrt(np.pi)


def shell_densities(r, nmax):
    """Exact density of each filled shell, built from 1D orbitals."""
    def squares(x):
        phi = np.zeros((nmax + 1, len(x)))
        phi[0] = np.pi ** -0.25 * np.exp(-x ** 2 / 2)
        if nmax > 0:
            phi[1] = np.sqrt(2) * x * phi[0]
        for n in range(1, nmax):
            phi[n + 1] = (np.sqrt(2 / (n + 1)) * x * phi[n]
                          - np.sqrt(n / (n + 1)) * phi[n - 1])
        return phi ** 2
    along = squares(np.asarray(r, float))
    origin = squares(np.array([0.0]))[:, 0]
    transverse = np.convolve(origin, origin)[:nmax + 1]
    return np.array([2 * transverse[n::-1] @ along[:n + 1]
                     for n in range(nmax + 1)])


def density_terms(r, k_three_half, k_minus_half, k_minus_three_half):
    """Thomas-Fermi density and its hbar^2 correction for V = r^2/2."""
    c = spin_prefactor / np.sqrt(np.pi)
    laplacian, gradient_squared = 3.0, r ** 2
    return (c * 4 / 3 * k_three_half,
            -c * (laplacian * k_minus_half / 12
                  + gradient_squared * k_minus_three_half / 48))


def cold_density(r):
    K = mu - r ** 2 / 2
    return density_terms(r, K ** 1.5, K ** -0.5, K ** -1.5)


def warm_density(r, t):
    """Average the density terms over mu with the thermal weight."""
    s = np.linspace(0, 10, 2001)
    y = (mu - r ** 2 / 2)[:, None] - s[None, :] ** 2
    weight = 1 / (4 * t * np.cosh(y / (2 * t)) ** 2)
    slope = -np.tanh(y / (2 * t)) / t * weight
    return density_terms(r, 2 * trapezoid(s ** 4 * weight, s, axis=1),
                         2 * trapezoid(weight, s, axis=1),
                         -4 * trapezoid(slope, s, axis=1))


# Bloch-density expansion against diagonalization of V = x^4/4.
h, beta = 0.05, 0.05
index = np.arange(-120, 121)
x = h * index
difference = index[:, None] - index[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi ** 2 / 6,
                   (1.0 - 2 * (difference % 2)) / safe ** 2) / h ** 2
levels, vectors = np.linalg.eigh(kinetic + np.diag(x ** 4 / 4))
point = 160
x0 = x[point]
bloch = np.sum(vectors[point] ** 2 * np.exp(-beta * levels)) / h
classical = np.exp(-beta * x0 ** 4 / 4) / np.sqrt(2 * np.pi * beta)
bloch_exact = bloch / classical - 1
bloch_formula = -beta ** 2 * 3 * x0 ** 2 / 12 + beta ** 3 * x0 ** 6 / 24
# Omitted hbar^4 terms are below one percent of the correction here.
assert abs(bloch_exact - bloch_formula) < 0.02 * abs(bloch_formula)

# Laplace transform of the finite-part power K^(-3/2).
b = 0.7
laplace = 2 * sum(quad(lambda s: np.expm1(-b * s * s) / s ** 2, lo, hi)[0]
                  for lo, hi in ((0, 1), (1, np.inf)))
assert abs(laplace + 2 * np.sqrt(np.pi * b)) < 1e-6


def cut_integral(q, theta_max):
    """Integral of r^q K^(-3/2) dr up to r = R sin(theta_max)."""
    value = quad(lambda a: np.sin(a) ** q / np.cos(a) ** 2, 0, theta_max,
                 epsabs=1e-10, epsrel=1e-11, limit=500)[0]
    return R ** (q + 1) * mu ** -1.5 * value


def stripped_K(q, eps):
    raw = cut_integral(q, np.arccos(np.sqrt(eps / mu)))
    return raw - 2 * R ** (q - 1) / np.sqrt(eps)


def stripped_r(q, delta):
    raw = cut_integral(q, np.arcsin(1 - delta / R))
    return raw - 2 * R ** (q - 1) / np.sqrt(R * delta)


def extrapolate(function, q, cutoff=1e-4):
    """Remove the remaining square-root dependence on the cutoff."""
    return 2 * function(q, cutoff / 4) - function(q, cutoff)


def convergent(q, chem):
    """Integral of r^q K^(-1/2) dr, by r = sqrt(2 chem) sin(angle)."""
    radius = np.sqrt(2 * chem)
    return (radius ** (q + 1) / np.sqrt(chem)
            * quad(lambda a: np.sin(a) ** q, 0, np.pi / 2)[0])


grad_K = -radial_prefactor / 48 * extrapolate(stripped_K, 4)
grad_r = -radial_prefactor / 48 * extrapolate(stripped_r, 4)
step = 0.01
mu_slope = (convergent(4, mu + step) - convergent(4, mu - step)) / (2 * step)
grad_derivative = radial_prefactor / 24 * mu_slope
lap_part = -radial_prefactor * 3 / 12 * convergent(2, mu)
for value in (grad_K, grad_r, grad_derivative):
    assert abs(value - mu / 4) < 1e-4
assert abs(lap_part + mu / 2) < 1e-8
correction = lap_part + grad_K
assert abs(correction + mu / 4) < 1e-4
N_TF = 4 * np.pi * quad(
    lambda r: r ** 2 * spin_prefactor * 4 / (3 * np.sqrt(np.pi))
    * max(mu - r ** 2 / 2, 0) ** 1.5, 0, R)[0]
assert abs(N_TF - mu ** 3 / 3) < 1e-6

# Potential-energy moment of the same distribution.
potential_part = -radial_prefactor * (
    3 / 12 * convergent(4, mu) / 2 + extrapolate(stripped_K, 6) / 96)
assert abs(potential_part + mu ** 2 / 16) < 1e-3

# Explicit level sums at kT = hbar w; shell oscillations are then tiny.
n = np.arange(400)
energy = n + 1.5
occupancy = (n + 1.0) * (n + 2.0)


def spectral_number_correction(chem):
    total = np.sum(occupancy * expit(chem - energy))
    return total - chem ** 3 / 3 - np.pi ** 2 * chem / 3


def spectral_energy_excess(chem):
    total = np.sum(occupancy * energy * expit(chem - energy))
    return total - chem ** 4 / 4 - np.pi ** 2 * chem ** 2 / 2


spectral_8 = spectral_number_correction(mu)
spectral_20 = spectral_number_correction(20.0)
# At mu = 8 a thermal tail of order 2 exp(-8) remains.
assert abs(spectral_8 - correction) < 2e-3
assert abs(spectral_20 + 20 / 4) < 1e-4
energy_coefficient = ((spectral_energy_excess(24.0)
                       - spectral_energy_excess(20.0)) / (24 ** 2 - 20 ** 2))
assert abs(energy_coefficient - 2 * potential_part / mu ** 2) < 1e-4


# Exact staircase and its Poisson-sum oscillation.
def staircase(chem):
    return np.sum(occupancy[energy < chem])


def oscillation(chem):
    k = np.arange(1, 200001)
    q = 2 * np.pi * k
    sign = 1.0 - 2 * (k % 2)
    return 2 * np.sum(sign * ((chem ** 2 - 0.25) * np.sin(q * chem) / q
                              + 2 * chem * np.cos(q * chem) / q ** 2
                              - 2 * np.sin(q * chem) / q ** 3))


def smooth(chem):
    return chem ** 3 / 3 - chem / 4


for chem in (mu, 8.3):
    assert abs(staircase(chem) - smooth(chem) - oscillation(chem)) < 1e-2
assert abs(oscillation(mu) + mu / 12) < 1e-4

# Zero-temperature densities: true density against the expansion.
filled = int(np.sum(energy < mu))
grid = np.linspace(0, 12, 1201)
closed = shell_densities(grid, filled - 1).sum(axis=0)
assert abs(trapezoid(4 * np.pi * grid ** 2 * closed, grid)
           - staircase(mu)) < 1e-6
fractions = np.array([0.5, 0.9, 0.99])
cold_exact = shell_densities(fractions * R, filled - 1).sum(axis=0)
cold_TF, cold_second = cold_density(fractions * R)
edge_exact = shell_densities(np.array([R]), filled - 1).sum()
assert cold_TF[-1] + cold_second[-1] < 0 < cold_exact[-1]
assert edge_exact > 0
zero_radius = brentq(lambda r: sum(cold_density(r)), 0.8 * R, 0.999 * R)
airy_length = (1 / (2 * R)) ** (1 / 3)

# Thermal averaging: ordinary function, ordinary integral.
t_low, t_high = 0.5, 2.0
warm_second = warm_density(grid, t_low)[1]
ordinary = trapezoid(4 * np.pi * grid ** 2 * warm_second, grid)
assert abs(ordinary + mu / 4) < 1e-3
radii = np.append(np.linspace(0, 6, 25), R)
fermi = expit((mu - np.arange(121) - 1.5) / t_high)
warm_exact = fermi @ shell_densities(radii, 120)
warm_TF, warm_corr = warm_density(radii, t_high)
error_TF = np.max(abs(warm_exact - warm_TF))
error_second = np.max(abs(warm_exact - warm_TF - warm_corr))
assert error_second < 0.25 * error_TF

quantum = 10e-3 * const.e
length_nm = const.hbar / np.sqrt(const.m_e * quantum) * 1e9

print(f"chemical potential mu = {mu:.1f} hbar*w")
print(f"turning radius R = {R:.4f} a")
print(f"chosen hbar*w = {quantum / const.e * 1e3:.1f} meV")
print(f"mu converted = {mu * quantum / const.e * 1e3:.1f} meV")
print(f"length a = {length_nm:.4f} nm")
print(f"R converted = {R * length_nm:.4f} nm")
print(f"quartic test: beta = {beta:.2f}, x = {x0:.1f} (hbar = m = 1)")
print(f"relative Bloch correction, diagonalized = {bloch_exact:.6f}")
print(f"relative Bloch correction, formula = {bloch_formula:.6f}")
print("gradient term: cutoff eps (hbar*w), raw N, stripped N")
for eps in (1e-2, 1e-4, 1e-6):
    raw = cut_integral(4, np.arccos(np.sqrt(eps / mu)))
    print(f"  {eps:.0e}  {-radial_prefactor / 48 * raw:.4f}"
          f"  {-radial_prefactor / 48 * stripped_K(4, eps):.4f}")
print(f"gradient part, K cutoff = {grad_K:.5f} particles")
print(f"gradient part, r cutoff = {grad_r:.5f} particles")
print(f"gradient part, mu derivative = {grad_derivative:.5f} particles")
print(f"Laplacian part = {lap_part:.5f} particles")
print(f"total hbar^2 correction = {correction:.5f} particles")
print(f"Thomas-Fermi N = {N_TF:.4f} particles")
print(f"corrected smooth N = {N_TF + correction:.4f} particles")
print(f"filled shells = {filled}")
print(f"exact N at mu = 8: {staircase(mu):.0f} particles")
print(f"Poisson oscillation at mu = 8: {oscillation(mu):.4f} particles")
print(f"exact N at mu = 8.3: {staircase(8.3):.0f} particles")
print(f"smooth N at mu = 8.3: {smooth(8.3):.4f} particles")
print(f"oscillation at mu = 8.3: {oscillation(8.3):.4f} particles")
print(f"level-sum correction, kT=1, mu=8: {spectral_8:.5f} particles")
print(f"level-sum correction, kT=1, mu=20: {spectral_20:.5f} particles")
print(f"hbar^2 potential energy = {potential_part:.4f} hbar*w")
print(f"hbar^2 energy / mu^2, level sum = {energy_coefficient:.5f} 1/(hbar*w)")
print("kT=0: r/R, exact, TF, TF+hbar^2 density (a^-3)")
for f, e, d0, d2 in zip(fractions, cold_exact, cold_TF, cold_second):
    print(f"  {f:.2f}  {e:.5f}  {d0:.5f}  {d0 + d2:.5f}")
print(f"exact density at R, kT=0: {edge_exact:.5f} a^-3")
print(f"corrected density vanishes at r = {zero_radius:.4f} a")
print(f"distance of that zero from R = {R - zero_radius:.4f} a")
print(f"Airy length at R = {airy_length:.4f} a")
print(f"ordinary integral of hbar^2 density, kT={t_low}: {ordinary:.5f}")
print(f"density at R, kT={t_high}, exact: {warm_exact[-1]:.6f} a^-3")
print(f"density at R, kT={t_high}, TF: {warm_TF[-1]:.6f} a^-3")
print(f"density at R, kT={t_high}, TF+hbar^2: "
      f"{warm_TF[-1] + warm_corr[-1]:.6f} a^-3")
print(f"largest TF density error, kT={t_high}: {error_TF:.6f} a^-3")
print(f"largest corrected error, kT={t_high}: {error_second:.6f} a^-3")
print("PASS")
```

Running it gives:

```
chemical potential mu = 8.0 hbar*w
turning radius R = 4.0000 a
chosen hbar*w = 10.0 meV
mu converted = 80.0 meV
length a = 2.7604 nm
R converted = 11.0417 nm
quartic test: beta = 0.05, x = 2.0 (hbar = m = 1)
relative Bloch correction, diagonalized = -0.002161
relative Bloch correction, formula = -0.002167
gradient term: cutoff eps (hbar*w), raw N, stripped N
  1e-02  -22.0534  1.9550
  1e-04  -238.0889  1.9955
  1e-06  -2398.8440  1.9995
gradient part, K cutoff = 2.00000 particles
gradient part, r cutoff = 2.00000 particles
gradient part, mu derivative = 2.00000 particles
Laplacian part = -4.00000 particles
total hbar^2 correction = -2.00000 particles
Thomas-Fermi N = 170.6667 particles
corrected smooth N = 168.6667 particles
filled shells = 7
exact N at mu = 8: 168 particles
Poisson oscillation at mu = 8: -0.6667 particles
exact N at mu = 8.3: 168 particles
smooth N at mu = 8.3: 188.5207 particles
oscillation at mu = 8.3: -20.5206 particles
level-sum correction, kT=1, mu=8: -1.99941 particles
level-sum correction, kT=1, mu=20: -5.00000 particles
hbar^2 potential energy = -4.0000 hbar*w
hbar^2 energy / mu^2, level sum = -0.12500 1/(hbar*w)
kT=0: r/R, exact, TF, TF+hbar^2 density (a^-3)
  0.50  1.40156  1.40395  1.39623
  0.90  0.14161  0.17901  0.15416
  0.99  0.03393  0.00607  -0.40731
exact density at R, kT=0: 0.02826 a^-3
corrected density vanishes at r = 3.8178 a
distance of that zero from R = 0.1822 a
Airy length at R = 0.5000 a
ordinary integral of hbar^2 density, kT=0.5: -2.00000
density at R, kT=2.0, exact: 0.270201 a^-3
density at R, kT=2.0, TF: 0.274821 a^-3
density at R, kT=2.0, TF+hbar^2: 0.269841 a^-3
largest TF density error, kT=2.0: 0.010606 a^-3
largest corrected error, kT=2.0: 0.000361 a^-3
PASS
```
